# Zero-Field Constrained Minima as Index-One Polarization Saddles: Two Proofs: a numerical check

```python
"""Result under test: a nondegenerate energy minimum at fixed polarization P,
with zero holding field R'(P) and relaxed curvature R''(P) < 0, is an
unconstrained stationary point with exactly one negative Hessian eigenvalue.
R(P) is the energy minimized over all other coordinates at fixed P.
Worked model: P polar mode (uC/cm2), y antipolar mode, T tetragonal mode;
energy density U in J/cm3 = (MV/cm)(uC/cm2).
The model parameters are rough values in the regime of ferroelectric hafnia.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import null_space
from scipy.optimize import brentq, minimize, minimize_scalar


def compile_energy(expression, variables):
    """Return energy, gradient and Hessian as functions of one vector."""
    variables = tuple(variables)
    gradient = [sp.diff(expression, v) for v in variables]
    hessian = sp.hessian(expression, variables)
    energy_f = sp.lambdify((variables,), expression, "numpy")
    gradient_f = sp.lambdify((variables,), gradient, "numpy")
    hessian_f = sp.lambdify((variables,), hessian, "numpy")
    return (lambda v: float(energy_f(v)),
            lambda v: np.array(gradient_f(v), dtype=float),
            lambda v: np.array(hessian_f(v), dtype=float))


def negative_count(matrix):
    eigenvalues = np.linalg.eigvalsh(matrix)
    return int(np.sum(eigenvalues < -1e-9 * np.max(np.abs(eigenvalues))))


def stationary(gradient, hessian, start, minimum=True):
    """Newton search, with a check of the type of point if a minimum is due."""
    point = np.array(start, dtype=float)
    for _ in range(80):
        step = np.linalg.solve(hessian(point), -gradient(point))
        point = point + step
        if np.max(np.abs(step)) < 1e-12 * (1 + np.max(np.abs(point))):
            break
    assert np.max(np.abs(gradient(point))) < 1e-8
    if minimum:
        assert np.min(np.linalg.eigvalsh(hessian(point))) > 0
    return point


def derivatives(function, position, step):
    """First and second derivatives from five function values."""
    f = [function(position + j * step) for j in range(-2, 3)]
    first = (f[0] - 8 * f[1] + 8 * f[3] - f[4]) / (12 * step)
    second = (-f[0] + 16 * f[1] - 30 * f[2] + 16 * f[3] - f[4]) / (12 * step**2)
    return first, second


# Sign count of block matrices, compared with direct diagonalization.
rng = np.random.default_rng(7)
saddle_cases = 0
for trial in range(300):
    M = rng.normal(size=(6, 6))
    M = (M + M.T) / 2
    if trial % 2:
        M[1:, 1:] += 6 * np.eye(5)
    C = M[1:, 1:]
    schur = M[0, 0] - M[0, 1:] @ np.linalg.solve(C, M[1:, 0])
    assert negative_count(M) == negative_count(C) + int(schur < 0)
    if negative_count(C) == 0 and schur < 0:
        saddle_cases += 1
assert saddle_cases > 30

# Asymmetric energy and curved polarization: no symmetry fixes the saddle.
x0, x1, x2, p = sp.symbols("x0 x1 x2 p", real=True)
test_energy = (x0**4 / 4 - x0**2 / 2 + 0.1 * x0 + 0.75 * x1**2 + x2**2
               + 0.4 * x0 * x1 - 0.3 * x0 * x2**2 + 0.2 * x1 * x2
               + 0.1 * x1**4)
test_polarization = x0 + 0.3 * x1 + 0.2 * x0 * x2 + 0.4 * x1**2
x0_on_slice = (p - 0.3 * x1 - 0.4 * x1**2) / (1 + 0.2 * x2)
e_f, e_g, e_h = compile_energy(test_energy, (x0, x1, x2))
p_f, p_g, p_h = compile_energy(test_polarization, (x0, x1, x2))
slice_f, slice_g, slice_h = compile_energy(
    test_energy.subs(x0, x0_on_slice), (p, x1, x2))


def slice_minimum(value):
    w = stationary(lambda q: slice_g([value, *q])[1:],
                   lambda q: slice_h([value, *q])[1:, 1:], [0.0, 0.0])
    first = (value - 0.3 * w[0] - 0.4 * w[0]**2) / (1 + 0.2 * w[1])
    return np.array([first, *w])


def test_relaxed(value):
    return e_f(slice_minimum(value))


p_saddle = brentq(lambda v: derivatives(test_relaxed, v, 0.01)[0],
                  -0.5, 0.5, xtol=1e-12)
point = slice_minimum(p_saddle)
test_curvature = derivatives(test_relaxed, p_saddle, 0.01)[1]
normal = p_g(point)
inverse_formula = 1 / (normal @ np.linalg.solve(e_h(point), normal))
assert abs(p_f(point) - p_saddle) < 1e-10
assert np.max(np.abs(e_g(point))) < 1e-6
assert test_curvature < 0 and negative_count(e_h(point)) == 1
assert np.min(np.abs(np.linalg.eigvalsh(e_h(point)))) > 1e-3
assert abs(test_curvature - inverse_formula) < 1e-5

# Away from zero field the curvature of P itself must enter.
held = slice_minimum(0.4)
held_field, held_curvature = derivatives(test_relaxed, 0.4, 0.01)
normal = p_g(held)
with_bend = 1 / (normal @ np.linalg.solve(
    e_h(held) - held_field * p_h(held), normal))
without_bend = 1 / (normal @ np.linalg.solve(e_h(held), normal))
assert np.max(np.abs(e_g(held) - held_field * normal)) < 1e-6
assert abs(held_curvature - with_bend) < 1e-5
assert abs(held_curvature - without_bend) > 1e-3

# A strict but degenerate constrained minimum can have Hessian index zero.
c_f, c_g, c_h = compile_energy(
    x0**2 / 2 + x1**4 + x2**4 - 2 * x0 * (x1**2 - x2**2), (x0, x1, x2))


def degenerate_relaxed(value):
    return minimize(lambda q: c_f([value, *q]), [0.25, 0.25],
                    method="Nelder-Mead",
                    options={"xatol": 1e-8, "fatol": 1e-13,
                             "maxiter": 3000}).fun


for value in (-0.1, -0.05, 0.05, 0.1):
    assert abs(degenerate_relaxed(value) + value**2 / 2) < 1e-8
degenerate_curvature = 2 * degenerate_relaxed(0.1) / 0.1**2
degenerate_index = negative_count(c_h([0.0, 0.0, 0.0]))
assert degenerate_index == 0 and degenerate_curvature < 0

# Rough capacitor parameters in the stated engineering units.
a, b, k, g, h = 0.10, 7.0e-4, 100.0, 5.0, 200.0
film_nm, scale = 10.0, 20.0
P, y, T = sp.symbols("P y T", real=True)
u_f, u_g, u_h = compile_energy(
    a * P**2 / 2 + b * P**4 / 4 + k * y**2 / 2 - g * T * P * y
    + h * (T**2 - 1)**2 / 4, (P, y, T))


def relaxed_modes(polarization):
    return stationary(lambda q: u_g([polarization, *q])[1:],
                      lambda q: u_h([polarization, *q])[1:, 1:], [0.0, 1.0])


def relaxed_energy(polarization):
    return u_f([polarization, *relaxed_modes(polarization)])


saddle = np.array([0.0, *relaxed_modes(0.0)])
H = u_h(saddle)
S = H[0, 0] - H[0, 1:] @ np.linalg.solve(H[1:, 1:], H[1:, 0])
G = g**2 / k
B = b - G**2 / h
hold_field, measured_S = derivatives(relaxed_energy, 0.0, 0.2)
assert abs(hold_field) < 1e-9 and np.max(np.abs(u_g(saddle))) < 1e-10
assert abs(measured_S - S) < 1e-7 and abs(S - (a - G)) < 1e-12
assert H[0, 0] > 0 and S < 0 and negative_count(H) == 1
for value in (5.0, 12.0, 20.0):
    assert abs(relaxed_energy(value)
               - (S * value**2 / 2 + B * value**4 / 4)) < 1e-8

well = stationary(u_g, u_h, [20.0, 1.2, 1.2])
barrier = u_f(saddle) - u_f(well)
assert abs(well[0] - np.sqrt(-S / B)) < 1e-8
assert abs(barrier - S**2 / (4 * B)) < 1e-8
turning = minimize_scalar(
    lambda v: derivatives(relaxed_energy, v, 0.1)[0],
    bounds=(0.5, well[0]), method="bounded", options={"xatol": 1e-6})
coercive = -turning.fun
assert abs(coercive - 2 * abs(S) * well[0] / (3 * np.sqrt(3))) < 1e-6

# No point of the P = 0 slice lies below the saddle; its twin at T = -1 ties.
slice_values = [u_f([0.0, yy, tt]) for yy in np.linspace(-2, 2, 41)
                for tt in np.linspace(-2, 2, 41)]
assert min(slice_values) >= u_f(saddle) - 1e-12

# Eigenvalues depend on the polarization unit, their signs do not.
D = np.diag([scale, 1.0, 1.0])
H_scaled = D @ H @ D
eig_20, vectors = np.linalg.eigh(H_scaled)
D_half = np.diag([scale / 2, 1.0, 1.0])
eig_10 = np.linalg.eigvalsh(D_half @ H @ D_half)
assert negative_count(D_half @ H @ D_half) == 1
tangent = np.array([1.0, *(-np.linalg.solve(H[1:, 1:], H[1:, 0]) * scale)])
assert abs(tangent @ H_scaled @ tangent - S * scale**2) < 1e-8
cosine = abs(tangent @ vectors[:, 0]) / np.linalg.norm(tangent)
angle = np.degrees(np.arccos(cosine))
assert angle > 1

# Descent on the two sides ends in opposite polarization wells.
for sign in (-1, 1):
    z = np.linalg.solve(D, saddle) + sign * 1e-3 * tangent
    for _ in range(3000):
        z = z - 1e-3 * (D @ u_g(D @ z))
    assert abs((D @ z)[0] - sign * well[0]) < 1e-6

# A bias field moves the saddle without changing its index.
bias = 0.5
biased_gradient = lambda q: u_g(q) - np.array([bias, 0.0, 0.0])
bias_saddle = stationary(biased_gradient, u_h, saddle, minimum=False)
bias_well = stationary(biased_gradient, u_h, [-18.0, -1.1, 1.2])
cubic_roots = np.sort(np.roots([B, 0.0, S, -bias]).real)
assert abs(bias_saddle[0] - cubic_roots[1]) < 1e-7
assert negative_count(u_h(bias_saddle)) == 1
bias_barrier = ((u_f(bias_saddle) - bias * bias_saddle[0])
                - (u_f(bias_well) - bias * bias_well[0]))
assert 0 < bias_barrier < barrier

# Periodic variation along one lateral direction only, energy K (dP/dx)^2 / 2.
K_gradient, spacing = 0.05, 0.1
critical_period = 2 * np.pi * np.sqrt(K_gradient / abs(S))


def film_indices(period):
    n = int(round(period / spacing))
    identity = np.eye(n)
    laplacian = (2 * identity - np.roll(identity, 1, axis=0)
                 - np.roll(identity, -1, axis=0)) / spacing**2
    full = (np.kron(identity, H_scaled)
            + np.kron(K_gradient * laplacian, np.diag([scale**2, 0, 0])))
    mean_p = np.kron(np.ones(n), [1.0, 0.0, 0.0])[None, :]
    plane = null_space(mean_p)
    return negative_count(full), negative_count(plane.T @ full @ plane)


short_period, long_period, wide_period = 3.5, 3.8, 10.0
assert short_period < critical_period < long_period
short_index, short_fixed = film_indices(short_period)
long_index, long_fixed = film_indices(long_period)
wide_index, wide_fixed = film_indices(wide_period)
assert (short_index, short_fixed) == (1, 0)
assert (long_index, long_fixed) == (3, 2)
assert wide_index == 1 + 2 * int(wide_period / critical_period)

# Interface dielectric at zero total voltage, from its field energy.
eps_layer, layer_nm = 10.0, 0.5
curvature_SI = 1e10  # one (MV/cm)/(uC/cm2) expressed in m/F


def layer_curvature(thickness_nm):
    fields = np.linalg.solve(
        [[const.epsilon_0, -const.epsilon_0 * eps_layer],
         [film_nm, thickness_nm]], [-1.0, 0.0])
    return const.epsilon_0 * (fields[0]**2 + eps_layer * fields[1]**2
                              * thickness_nm / film_nm) / curvature_SI


kappa = layer_curvature(layer_nm)
kappa_formula = layer_nm / (const.epsilon_0 * curvature_SI
                            * (eps_layer * film_nm + layer_nm))
assert abs(kappa / kappa_formula - 1) < 1e-10
S_eps = abs(S) * curvature_SI * const.epsilon_0
critical_layer = S_eps * eps_layer * film_nm / (1 - S_eps)
for factor, expected in ((0.99, 1), (1.01, 0)):
    stiffened = H_scaled.copy()
    stiffened[0, 0] += layer_curvature(factor * critical_layer) * scale**2
    assert negative_count(stiffened) == expected
layer_matrix = np.diag([kappa, 0.0, 0.0])
layer_well = stationary(lambda q: u_g(q) + layer_matrix @ q,
                        lambda q: u_h(q) + layer_matrix, [16.0, 0.9, 1.1])
layer_barrier = -(u_f(layer_well) + kappa * layer_well[0]**2 / 2)
assert abs(layer_barrier - (S + kappa)**2 / (4 * B)) < 1e-8

# Classical fluctuations of y and T in the harmonic approximation, independent
# in each cell. This is rough here: kT per cell volume is close to h/4.
temperature, cell_volume = 358.0, 0.13
kT_J = const.k * temperature
thermal_density = kT_J / cell_volume * 1e21


def fluctuation_energy(polarization):
    modes = relaxed_modes(polarization)
    C_modes = u_h([polarization, *modes])[1:, 1:]
    return thermal_density * np.linalg.slogdet(C_modes)[1] / 2


thermal_curvature = derivatives(fluctuation_energy, 0.0, 0.2)[1]
assert abs(thermal_curvature - thermal_density * G / h) < 1e-6

to_meV_nm3 = 1e-21 / const.e * 1e3
grain_volume = film_nm * 10.0 * 10.0
grain_barrier = barrier * to_meV_nm3 * grain_volume / 1000
grain_ratio = grain_barrier * const.e / kT_J
breakdown = 4.0

print(f"Curved-P test: saddle p = {p_saddle:.5f}, R'' = {test_curvature:.5f} (dimensionless)")
print(f"Curved-P Hessian eigenvalues: {np.round(np.linalg.eigvalsh(e_h(point)), 4)} (dimensionless)")
print(f"Held p=0.4: field {held_field:.5f}, R'' {held_curvature:.5f} (dimensionless)")
print(f"Held R'' if curvature of P is dropped: {without_bend:.5f} (dimensionless)")
print(f"Degenerate example: R'' = {degenerate_curvature:.4f}, Hessian index = {degenerate_index}")
print(f"Input a = {a:.3f} (MV/cm)/(uC/cm2)")
print(f"Input b = {b:.2e} (MV/cm)/(uC/cm2)^3")
print(f"Inputs k = {k:.0f}, h = {h:.0f} J/cm3; g = {g:.1f} MV/cm")
print(f"Film thickness = {film_nm:.1f} nm")
print(f"Saddle P, y, T = {saddle[0]:.1f} uC/cm2, {saddle[1]:.1f}, {saddle[2]:.1f}")
print(f"Frozen-mode curvature = {H[0, 0]:.4f} (MV/cm)/(uC/cm2)")
print(f"Softening g^2/k = {G:.4f} (MV/cm)/(uC/cm2)")
print(f"Relaxed curvature S = {S:.4f} (MV/cm)/(uC/cm2)")
print(f"Other-mode curvatures = {H[1, 1]:.1f}, {H[2, 2]:.1f} J/cm3")
print(f"Relaxed quartic B = {B:.4e} (MV/cm)/(uC/cm2)^3")
print(f"Eigenvalues, P unit 20 uC/cm2: {np.round(eig_20, 3)} J/cm3")
print(f"Eigenvalues, P unit 10 uC/cm2: {np.round(eig_10, 3)} J/cm3")
print(f"Tangent-eigenvector angle, P unit 20 uC/cm2 = {angle:.2f} degrees")
print(f"Well P, y, T = {well[0]:.3f} uC/cm2, {well[1]:.3f}, {well[2]:.3f}")
print(f"Barrier = {barrier:.3f} J/cm3 = {barrier * to_meV_nm3:.2f} meV/nm3")
print(f"Uniform coercive field = {coercive:.3f} MV/cm at |P| = {turning.x:.3f} uC/cm2")
print(f"Coercive voltage = {coercive * film_nm / 10:.3f} V")
print(f"Bias = {bias:.2f} MV/cm; saddle P = {bias_saddle[0]:.3f} uC/cm2")
print(f"Biased metastable well P = {bias_well[0]:.3f} uC/cm2")
print(f"Biased barrier = {bias_barrier:.3f} J/cm3")
print(f"Rough gradient coefficient = {K_gradient:.3f} nm2 (MV/cm)/(uC/cm2)")
print(f"Critical lateral period = {critical_period:.3f} nm")
print(f"Period {short_period:.1f} nm: free index {short_index}, fixed-mean-P index {short_fixed}")
print(f"Period {long_period:.1f} nm: free index {long_index}, fixed-mean-P index {long_fixed}")
print(f"Period {wide_period:.1f} nm: free index {wide_index}, fixed-mean-P index {wide_fixed}")
print(f"Rough interface layer = {layer_nm:.2f} nm, relative permittivity {eps_layer:.0f}")
print(f"Layer curvature kappa = {kappa:.4f} (MV/cm)/(uC/cm2)")
print(f"Relaxed curvature with layer = {S + kappa:.4f} (MV/cm)/(uC/cm2)")
print(f"Barrier with layer = {layer_barrier:.3f} J/cm3")
print(f"Well P with layer = {layer_well[0]:.3f} uC/cm2")
print(f"Critical layer thickness for uniform P = {critical_layer:.3f} nm")
print(f"Temperature of use = {temperature:.0f} K; rough cell volume = {cell_volume:.2f} nm3")
print(f"Harmonic thermal curvature estimate = {thermal_curvature:.4f} (MV/cm)/(uC/cm2)")
print(f"Harmonic thermal curvature / |S| = {thermal_curvature / abs(S):.3f}")
print(f"Coherent grain volume = {grain_volume:.0f} nm3; barrier = {grain_barrier:.2f} eV")
print(f"Coherent grain barrier / kT = {grain_ratio:.0f}")
print(f"Rough breakdown field = {breakdown:.1f} MV/cm; coercive/breakdown = {coercive / breakdown:.3f}")
print("finished without a failed check")
```

Output:

```
Curved-P test: saddle p = 0.08383, R'' = -1.35572 (dimensionless)
Curved-P Hessian eigenvalues: [-1.0386  1.4801  2.0294] (dimensionless)
Held p=0.4: field -0.31431, R'' -0.56982 (dimensionless)
Held R'' if curvature of P is dropped: -0.59375 (dimensionless)
Degenerate example: R'' = -1.0000, Hessian index = 0
Input a = 0.100 (MV/cm)/(uC/cm2)
Input b = 7.00e-04 (MV/cm)/(uC/cm2)^3
Inputs k = 100, h = 200 J/cm3; g = 5.0 MV/cm
Film thickness = 10.0 nm
Saddle P, y, T = 0.0 uC/cm2, 0.0, 1.0
Frozen-mode curvature = 0.1000 (MV/cm)/(uC/cm2)
Softening g^2/k = 0.2500 (MV/cm)/(uC/cm2)
Relaxed curvature S = -0.1500 (MV/cm)/(uC/cm2)
Other-mode curvatures = 100.0, 400.0 J/cm3
Relaxed quartic B = 3.8750e-04 (MV/cm)/(uC/cm2)^3
Eigenvalues, P unit 20 uC/cm2: [-34.403 174.403 400.   ] J/cm3
Eigenvalues, P unit 10 uC/cm2: [-12.268 122.268 400.   ] J/cm3
Tangent-eigenvector angle, P unit 20 uC/cm2 = 8.35 degrees
Well P, y, T = 19.675 uC/cm2, 1.198, 1.218
Barrier = 14.516 J/cm3 = 90.60 meV/nm3
Uniform coercive field = 1.136 MV/cm at |P| = 11.359 uC/cm2
Coercive voltage = 1.136 V
Bias = 0.50 MV/cm; saddle P = -3.438 uC/cm2
Biased metastable well P = -17.729 uC/cm2
Biased barrier = 5.985 J/cm3
Rough gradient coefficient = 0.050 nm2 (MV/cm)/(uC/cm2)
Critical lateral period = 3.628 nm
Period 3.5 nm: free index 1, fixed-mean-P index 0
Period 3.8 nm: free index 3, fixed-mean-P index 2
Period 10.0 nm: free index 5, fixed-mean-P index 4
Rough interface layer = 0.50 nm, relative permittivity 10
Layer curvature kappa = 0.0562 (MV/cm)/(uC/cm2)
Relaxed curvature with layer = -0.0938 (MV/cm)/(uC/cm2)
Barrier with layer = 5.678 J/cm3
Well P with layer = 15.559 uC/cm2
Critical layer thickness for uniform P = 1.346 nm
Temperature of use = 358 K; rough cell volume = 0.13 nm3
Harmonic thermal curvature estimate = 0.0475 (MV/cm)/(uC/cm2)
Harmonic thermal curvature / |S| = 0.317
Coherent grain volume = 1000 nm3; barrier = 90.60 eV
Coherent grain barrier / kT = 2937
Rough breakdown field = 4.0 MV/cm; coercive/breakdown = 0.284
finished without a failed check
```
